# Fermi-Referenced Core Binding Energies of Metals from Neutral Supercells: verification in Python

```python
# RESULT UNDER TEST: in a metal the Fermi-referenced core binding energy
#     EB_F = EB_V - phi = [F*(N-1) - F(N)] - [F(N-1) - F(N)]
# equals the neutral total-energy difference F*(N) - F(N) for a large system.
# F(N): free energy with N electrons; F*(N): same, with one core electron
# missing from the central site (so one more valence electron at equal N).
# EB_V: binding energy from the vacuum level; phi: work function; mu: chemical
# potential; D = [F*(N)-F*(N-1)] - [F(N)-F(N-1)] is the finite-size remainder.
# Model: simple cubic lattice, one orbital per site, Hartree interaction.
# Vacuum road: isolated cubes. Supercell road: neutral periodic cells (Ewald).
# Reflection symmetry about the central site splits the Hamiltonian in blocks;
# densities are stored on one octant, with "weight" = number of mirror images.
from itertools import product
from types import SimpleNamespace
import numpy as np
from scipy.constants import e, epsilon_0, pi
from scipy.optimize import brentq
from scipy.special import erfc, expit

HOP = 1.0            # hopping, eV
SPACING = 4.0        # lattice constant, angstrom
U_VAL = 8.0          # valence-valence repulsion on one site, eV
U_CORE = 9.0         # core-hole-valence attraction on one site, eV
FILLING = 0.6        # valence electrons (and ion charge) per site
SITE_LEVEL = -3.0    # orbital energy of a site from the vacuum level, eV
CORE_COST = 100.0    # core ionization energy, valence frozen at FILLING, eV
SMEARING = 0.3       # Fermi smearing kT, eV
PHOTON = 1000.0      # photon energy, eV
PHI_SPEC = 4.5       # spectrometer work function, eV
COULOMB = e / (4 * pi * epsilon_0) * 1e10 / SPACING   # e^2/a in eV
PARITIES = [((0, 0, 0), 1), ((0, 0, 1), 3), ((0, 1, 1), 3), ((1, 1, 1), 1)]


def ewald_table(m, eta_times_n=3.0):
    """Zero-average periodic potential of a unit charge, in units 1/a."""
    n = 2 * m + 1
    eta = eta_times_n / n
    d = np.indices((m + 1,) * 3).reshape(3, -1).T.astype(float)
    total = np.full(len(d), -pi / (eta**2 * n**3))
    for image in product(range(-2, 3), repeat=3):
        r = np.linalg.norm(d + n * np.array(image), axis=1)
        far = r > 1e-9
        total[far] += erfc(eta * r[far]) / r[far]
        total[~far] -= 2 * eta / np.sqrt(pi)
    k = np.array([q for q in product(range(-6, 7), repeat=3) if any(q)])
    g = 2 * pi * k / n
    g2 = (g**2).sum(axis=1)
    total += np.cos(d @ g.T) @ (4 * pi / n**3 * np.exp(-g2 / (4 * eta**2)) / g2)
    return total.reshape((m + 1,) * 3)


def chain(m, odd, periodic):
    """Hopping along one axis between even or odd combinations of +x and -x."""
    h = np.zeros((m + 1, m + 1))
    for x in range(m):
        h[x, x + 1] = h[x + 1, x] = -HOP * (np.sqrt(2) if x == 0 else 1.0)
    if periodic:
        h[m, m] = HOP if odd else -HOP
    return h[1:, 1:] if odd else h


def make_cell(m, periodic):
    n = 2 * m + 1
    c = np.indices((m + 1,) * 3).reshape(3, -1).T
    weight = np.prod(np.where(c == 0, 1, 2), axis=1).astype(float)
    if periodic:
        table = ewald_table(m)
    else:
        r = np.sqrt((np.indices((2 * m + 1,) * 3)**2).sum(axis=0))
        table = np.where(r > 0, 1 / np.where(r > 0, r, 1.0), 0.0)
    kernel = np.zeros((len(c), len(c)))
    for sign in product((1, -1), repeat=3):
        d = np.abs(c[:, None, :] - c[None, :, :] * np.array(sign))
        if periodic:
            d = np.minimum(d, n - d)
        kernel += table[d[..., 0], d[..., 1], d[..., 2]]
    kernel = COULOMB * kernel * weight / 8 + U_VAL * np.eye(len(c))
    hole = COULOMB * table[c[:, 0], c[:, 1], c[:, 2]]
    hole[0] += U_CORE
    blocks = []
    for parity, copies in PARITIES:
        hx, hy, hz = [chain(m, p, periodic) for p in parity]
        ix, iy, iz = [np.eye(len(h)) for h in (hx, hy, hz)]
        kinetic = (np.kron(np.kron(hx, iy), iz) + np.kron(np.kron(ix, hy), iz)
                   + np.kron(np.kron(ix, iy), hz))
        cut = tuple(slice(p, None) for p in parity)
        blocks.append((kinetic, cut, copies))
    return SimpleNamespace(m=m, n=n, sites=n**3, c=c, weight=weight,
                           kernel=kernel, hole=hole, blocks=blocks,
                           hole_images=0.5 * COULOMB * table[0, 0, 0],
                           levels=np.full(len(c), SITE_LEVEL))


def fill_levels(cell, potential, electrons, kt):
    """Density, chemical potential and band free energy in a given potential."""
    shape = (cell.m + 1,) * 3
    grid = potential.reshape(shape)
    solved = []
    for kinetic, cut, copies in cell.blocks:
        energy, vec = np.linalg.eigh(kinetic + np.diag(grid[cut].ravel()))
        solved.append((energy, vec, cut, copies))
    levels = np.concatenate([s[0] for s in solved])
    copies_all = np.concatenate([np.full(len(s[0]), s[3]) for s in solved])

    def excess(mu):
        return 2 * (copies_all * expit((mu - levels) / kt)).sum() - electrons

    mu = brentq(excess, levels.min() - 40 * kt, levels.max() + 40 * kt,
                xtol=1e-12)
    density = np.zeros(shape)
    for energy, vec, cut, copies in solved:
        part = np.zeros(shape)
        part[cut] = (vec**2 @ expit((mu - energy) / kt)).reshape(grid[cut].shape)
        density += part
        if copies == 3:
            density += part.transpose(1, 2, 0) + part.transpose(2, 0, 1)
    grand = -2 * kt * (copies_all * np.logaddexp(0, (mu - levels) / kt)).sum()
    return 2 * density.ravel() / cell.weight, mu, grand + mu * electrons


def solve(cell, electrons, holes, kt=SMEARING):
    """Self-consistent state; 'electrons' counts valence electrons only."""
    w, size = cell.weight, len(cell.weight)
    external = cell.levels - holes * cell.hole
    # approximate local response, used only to speed up the iteration
    project = np.eye(size) - np.outer(np.ones(size), w) / cell.sites
    precondition = np.linalg.inv(np.eye(size) + 0.25 * project @ cell.kernel)
    delta = np.full(size, electrons / cell.sites - FILLING)
    inputs, steps = [], []
    for _ in range(120):
        potential = external + cell.kernel @ delta
        density, mu, band = fill_levels(cell, potential, electrons, kt)
        residual = density - FILLING - delta
        if np.abs(residual).max() < 1e-8:
            break
        inputs = (inputs + [delta])[-6:]
        steps = (steps + [precondition @ residual])[-6:]
        new = delta + steps[-1]
        if len(steps) > 1:
            ds = np.array([steps[-1] - s for s in steps[:-1]]).T
            dx = np.array([inputs[-1] - x for x in inputs[:-1]]).T
            coef = np.linalg.lstsq(ds, steps[-1], rcond=None)[0]
            new = new - (dx + ds) @ coef
        delta = new
    else:
        raise AssertionError("self-consistency not reached")
    free = (band - (w * (delta + FILLING) * potential).sum()
            + (w * (delta + FILLING) * cell.levels).sum()
            - holes * (w * cell.hole * delta).sum()
            + 0.5 * (w * delta * (cell.kernel @ delta)).sum()
            + holes * CORE_COST + holes**2 * cell.hole_images)
    return SimpleNamespace(F=free, mu=mu, density=density)


def four_states(cell, valence, kt=SMEARING):
    s = SimpleNamespace(ground=solve(cell, valence, 0, kt),
                        valence_hole=solve(cell, valence - 1, 0, kt),
                        core_charged=solve(cell, valence, 1, kt),
                        core_neutral=solve(cell, valence + 1, 1, kt))
    s.EB_V = s.core_charged.F - s.ground.F
    s.phi = s.valence_hole.F - s.ground.F
    s.EB_F = s.EB_V - s.phi
    s.neutral = s.core_neutral.F - s.ground.F
    s.D = s.neutral - s.EB_F
    s.charging = s.phi + s.ground.mu
    return s


# The Ewald potential must not depend on the splitting parameter.
ewald_error = np.abs(ewald_table(3, 3.0) - ewald_table(3, 2.5)).max()
assert ewald_error < 1e-8

# Vacuum road (isolated cubes) and supercell road (neutral periodic cells).
cubes, cells, supercell = {}, {}, {}
for m in (2, 3, 4, 5):
    cell = make_cell(m, False)
    cells[cell.n] = cell
    cubes[cell.n] = four_states(cell, FILLING * cell.sites)
    box = make_cell(m, True)
    start = solve(box, FILLING * box.sites, 0)
    final = solve(box, FILLING * box.sites + 1, 1)
    supercell[box.n] = final.F - start.F
big, big_cell = cubes[11], cells[11]
assert abs(big.EB_F - supercell[11]) < 0.02      # finite-size tolerance
assert abs(big.D) < 0.01
assert abs(supercell[11] - supercell[9]) < 0.02

# Charging energy: falls inversely with the edge, up to the surface thickness.
charging_ratio = cubes[7].charging / big.charging
assert big.charging > 0.05 and abs(charging_ratio / (11 / 7) - 1) < 0.15

# dF/dN = mu, with and without the core hole (Simpson rule over one electron).
c7, s7 = cells[7], cubes[7]
nv = FILLING * c7.sites
mid0, mid1 = solve(c7, nv - 0.5, 0), solve(c7, nv + 0.5, 1)
add0 = s7.ground.F - s7.valence_hole.F
add1 = s7.core_neutral.F - s7.core_charged.F
int0 = (s7.valence_hole.mu + 4 * mid0.mu + s7.ground.mu) / 6
int1 = (s7.core_charged.mu + 4 * mid1.mu + s7.core_neutral.mu) / 6
assert abs(add0 - int0) < 1e-4 and abs(add1 - int1) < 1e-4

# Where the charges sit in the largest cube.
radius = np.linalg.norm(big_cell.c, axis=1)
depth = big_cell.m - big_cell.c.max(axis=1)
gathered = big_cell.weight * (big.core_charged.density
                              - big.valence_hole.density)
missing = big_cell.weight * (big.ground.density - big.valence_hole.density)
screen_site = gathered[0]
screen_near = gathered[radius < 3.5].sum()
missing_outer = missing[depth < 2].sum()
assert abs(screen_near - 1) < 0.05 and missing_outer > 0.9

# A changed surface moves the work function, not the Fermi-referenced energy.
altered_cell = make_cell(4, False)
altered_cell.levels[altered_cell.c.max(axis=1) == 4] += 1.5
altered = four_states(altered_cell, FILLING * altered_cell.sites)
clean = cubes[9]
shift_phi = altered.phi - clean.phi
shift_EBV = altered.EB_V - clean.EB_V
shift_EBF = altered.EB_F - clean.EB_F
assert abs(shift_phi) > 0.2 and abs(shift_EBF) < 0.02

# Control: no electron repulsion, short-range hole; a gap is switched on.
control = make_cell(4, False)
control.kernel[:] = 0.0
control.hole[:] = 0.0
control.hole[0] = 2.0
even = control.c.sum(axis=1) % 2 == 0
pairs = 2 * control.weight[even].sum()
HALF_GAP = 4.0
control.levels = np.zeros(len(even))
D_metal = four_states(control, pairs, 0.02).D
control.levels = np.where(even, -HALF_GAP, HALF_GAP)
D_insulator = four_states(control, pairs, 0.02).D
assert abs(D_metal) < 0.3 and D_insulator > 7.0

print(f"hopping {HOP} eV, lattice constant {SPACING} angstrom")
print(f"e^2/a = {COULOMB:.4f} eV")
print(f"on-site repulsion {U_VAL} eV, core attraction {U_CORE} eV")
print(f"valence electrons per site {FILLING}, smearing {SMEARING} eV")
print(f"site level {SITE_LEVEL} eV, bare core cost {CORE_COST} eV")
print("Isolated cubes, energies in eV (n = sites per edge)")
print(" n    EB_V      phi     EB_F   F*(N)-F(N)    D")
for n, s in cubes.items():
    print(f"{n:2d} {s.EB_V:9.4f} {s.phi:7.4f} {s.EB_F:9.4f}"
          f" {s.neutral:9.4f} {s.D:9.5f}")
print("Cubes: -mu(N) and charging energy phi + mu(N), eV")
for n, s in cubes.items():
    print(f"{n:2d} {-s.ground.mu:8.4f} {s.charging:8.4f}")
print(f"charging energy ratio n=7 to n=11: {charging_ratio:.3f}")
print(f"inverse edge ratio 11/7: {11 / 7:.3f}")
print("Neutral periodic supercells: F*(N)-F(N), eV")
for n, value in supercell.items():
    print(f"{n:2d} {value:9.4f}")
print(f"n=11, EB_F(cube) - supercell: {big.EB_F - supercell[11]:.5f} eV")
print("n=7 cube, F change for last electron and integral of mu, eV")
print(f"no core hole:   {add0:.6f} {int0:.6f}")
print(f"with core hole: {add1:.6f} {int1:.6f}")
print("n=11 cube, charges in electrons")
print(f"screening charge on the core-hole site: {screen_site:.4f}")
print(f"screening charge within 3.5 a: {screen_near:.4f}")
print(f"missing electron, share in outer two layers: {missing_outer:.4f}")
print("n=9 cube, outer-layer site level raised by 1.5 eV: changes in eV")
print(f"phi {shift_phi:.4f}, EB_V {shift_EBV:.4f}, EB_F {shift_EBF:.5f}")
print(f"photon {PHOTON} eV, spectrometer work function {PHI_SPEC} eV")
for name, s in (("clean", clean), ("altered", altered)):
    outside = PHOTON - s.EB_V
    print(f"{name}: kinetic energy outside sample {outside:.4f} eV,"
          f" read {outside + s.phi - PHI_SPEC:.4f} eV")
print("Control without repulsion, n=9, smearing 0.02 eV, hole depth 2 eV")
print(f"D without gap: {D_metal:.4f} eV")
print(f"D with staggered levels +-{HALF_GAP} eV: {D_insulator:.4f} eV")
print("PASS")
```

Running it gives:

```
hopping 1.0 eV, lattice constant 4.0 angstrom
e^2/a = 3.5999 eV
on-site repulsion 8.0 eV, core attraction 9.0 eV
valence electrons per site 0.6, smearing 0.3 eV
site level -3.0 eV, bare core cost 100.0 eV
Isolated cubes, energies in eV (n = sites per edge)
 n    EB_V      phi     EB_F   F*(N)-F(N)    D
 5   96.5486  4.7858   91.7628   91.7686   0.00581
 7   96.4207  4.6162   91.8045   91.8048   0.00031
 9   96.3217  4.5267   91.7949   91.7949  -0.00004
11   96.2666  4.4724   91.7942   91.7942   0.00002
Cubes: -mu(N) and charging energy phi + mu(N), eV
 5   4.1531   0.6327
 7   4.1826   0.4336
 9   4.1972   0.3295
11   4.2068   0.2656
charging energy ratio n=7 to n=11: 1.633
inverse edge ratio 11/7: 1.571
Neutral periodic supercells: F*(N)-F(N), eV
 5   91.8309
 7   91.8025
 9   91.8035
11   91.7948
n=11, EB_F(cube) - supercell: -0.00063 eV
n=7 cube, F change for last electron and integral of mu, eV
no core hole:   -4.616201 -4.616201
with core hole: -4.615893 -4.615893
n=11 cube, charges in electrons
screening charge on the core-hole site: 0.7568
screening charge within 3.5 a: 1.0001
missing electron, share in outer two layers: 0.9992
n=9 cube, outer-layer site level raised by 1.5 eV: changes in eV
phi -1.5463, EB_V -1.5472, EB_F -0.00087
photon 1000.0 eV, spectrometer work function 4.5 eV
clean: kinetic energy outside sample 903.6783 eV, read 903.7051 eV
altered: kinetic energy outside sample 905.2256 eV, read 903.7059 eV
Control without repulsion, n=9, smearing 0.02 eV, hole depth 2 eV
D without gap: 0.0000 eV
D with staggered levels +-4.0 eV: 7.7848 eV
PASS
```
